# Stirling's formula and the energy-gap law for weakly coupled multiphonon transitions, part 2

An electron crosses a gap $\Delta E=p\hbar\omega$ without emitting light, giving its energy to $p$ phonons of angular frequency $\omega$. How does the rate depend on the gap? The model has zero temperature, constant electronic coupling $V$, and harmonic surfaces of equal frequency. The Huang–Rhys factor $S$ is the relaxation energy in phonons.

The operators $a$ and $b=a+\sqrt S$ lower the phonon number on the initial and final surfaces. The initial state is $|0\rangle$, with $a|0\rangle=0$; $|\tilde n\rangle$ has $n$ phonons on the final surface. The overlaps $c_n=\langle\tilde n|0\rangle$ obey

$$\sqrt{n+1}\,c_{n+1}=\sqrt S\,c_n,$$

and give the Poisson weights

$$P_n=|c_n|^2=e^{-S}\frac{S^n}{n!}.$$

The rate, averaged over a window of gaps $\hbar\omega$ wide, is

$$W_p=\frac{2\pi V^2}{\hbar(\hbar\omega)}e^{-S}\frac{S^p}{p!}\simeq\frac{V^2}{\hbar(\hbar\omega)}\sqrt{\frac{2\pi}{p}}\,e^{-S-p[\ln(p/S)-1]} .$$

The second form, Stirling's, is too high by $e^{\theta_p}$, with $\frac1{12p+1}<\theta_p<\frac1{12p}$. Successive rates obey

$$\frac{W_{p+1}}{W_p}=\frac{S}{p+1}.$$

Near a reference number $p_0$, the straight line for $\ln W$ is

$$W\simeq W_{p_0}\,e^{-\beta(\Delta E-p_0\hbar\omega)},\qquad \beta=\frac{1}{\hbar\omega}\left[\ln\frac{p_0}S+\frac1{2p_0}\right].$$

The slope per phonon is thus not $\gamma=\ln(p/S)-1$. The bending is

$$\frac{d^2\ln W}{dp^2}=-\frac1p+\frac1{2p^2}.$$

Three numerical checks were made. Diagonalizing both oscillators for $S=0.05$ reproduced the weights. A line shape was computed by Fourier transformation for a flat phonon band from 0.12 to 0.14 eV, each phonon energy being an independent draw. A Schrödinger solution for one level coupled to 801 states supported the golden rule.

The questioner now asks for numbers from a case where weak coupling, $S\ll p$, is reasonable.

**A.** Relaxation within the 4f shell of a rare-earth ion in SiO2 is such a case, since the 4f electrons are shielded and disturb the surrounding lattice little. I take the rough model values $\hbar\omega=0.13$ eV, $S=0.05$ and $V=1$ meV. The relaxation energy is $0.05\times0.13=0.0065$ eV. The common prefactor is

$$\frac{2\pi V^2}{\hbar(\hbar\omega)}=7.34\times10^{10}\ \text{s}^{-1}.$$

For a gap of 0.78 eV, $p=6$, and the Poisson weight is

$$e^{-0.05}\,\frac{(0.05)^6}{720}=2.06\times10^{-11},$$

so that $W_6=7.343\times10^{10}\times2.064\times10^{-11}=1.52$ s⁻¹. Stirling's form gives 1.54 s⁻¹, which is 1.4 percent above the Poisson rate, as the bounds require. With the other parameters held fixed, the rates in s⁻¹ are:

| $p$ | gap (eV) | Poisson | straight line |
|---|---|---|---|
| 3 | 0.39 | $1.46\times10^6$ | $3.41\times10^6$ |
| 4 | 0.52 | $1.82\times10^4$ | $2.61\times10^4$ |
| 5 | 0.65 | 182 | 200 |
| 6 | 0.78 | 1.52 | 1.54 |
| 7 | 0.91 | 0.0108 | 0.0118 |

The line is anchored to Stirling's value at $p_0=6$. Its slope per phonon is $\ln120+1/12=4.87$, or $\beta=37.5$ eV⁻¹. The central difference of the diagonalized weights at $p=5$ and 7 gives 4.86. At $p=3$ the line is too high by a factor 2.3. The bending term predicts most of this: $0.153\times3^2/2=0.69$, a factor of 2.0.

**Q.** And if I had used $\gamma$ as the slope?

**A.** You would have $\gamma=3.79$, a drop by a factor 44 per phonon. The Poisson rates drop by 120 from $p=5$ to 6 and by 140 from 6 to 7.

**Q.** Many traps in the oxide of a transistor relax strongly. May I use the law for them?

**A.** Not in general. From $W_{p+1}/W_p=S/(p+1)$, the rate rises with the gap as long as $S>p+1$. For $S=20$ the weight at $p=7$ is 2.86 times that at $p=6$. Charge traps in SiO2 with $S$ of the order of ten or more belong to this regime when their gap is smaller than the relaxation energy by more than one phonon energy. Thermal activation can also matter there, even when the phonon energy is several times $k_BT$, because the effect of the phonons already present grows quickly with $S$ once $S$ is well above $p$. At $p=6$ and $\hbar\omega=3k_BT$ the thermal factor on the rate is close to 1 for $S=5$ and for $S=10$, 2.5 for $S=20$ and about 100 for $S=40$. At $\hbar\omega=5k_BT$ it is 1.16 for $S=20$ and 2.5 for $S=40$. The zero-temperature line shape can then be a poor start.

**Q.** Devices don't run at zero temperature. Does that spoil your example?

**A.** Little, because $S$ is small and the phonon energy is large compared with the thermal energy. The operator that carries the initial surface into the final one contains the term $(\sqrt S\,a^\dagger)^p/p!$, which is the leading one for the emission of $p$ phonons at small $S$. Starting from $m$ phonons, its squared matrix element is

$$\frac{S^p}{(p!)^2}\,\frac{(m+p)!}{m!}.$$

With $q=e^{-\hbar\omega/k_BT}$ the state $m$ has the probability $(1-q)q^m$. The binomial series gives

$$(1-q)\sum_m q^m\frac{(m+p)!}{m!\,p!}=\frac{1-q}{(1-q)^{p+1}}=(1-q)^{-p}=(1+\bar n)^p,$$

where $\bar n=q/(1-q)$ is the mean phonon number. The rate is multiplied by $(1+\bar n)^p$: emission is stimulated by the phonons already present. At 300 K, $\bar n=0.0066$, and the full thermal sum of overlaps gives a factor 1.04 at $p=6$. At 400 K, $\bar n=0.024$ and the factor is 1.15.

**Q.** You assumed that $V$ doesn't depend on the vibration. With such tiny overlaps, a small dependence could win.

**A.** It can. Replace $V$ by $V[1+\eta(a+a^\dagger)]$, where $\eta$ is the relative change of the coupling for a displacement of one zero-point amplitude. With $a|0\rangle=0$ and $a^\dagger=b^\dagger-\sqrt S$,

$$\langle\tilde p|(a+a^\dagger)|0\rangle=\sqrt p\,c_{p-1}-\sqrt S\,c_p=\left(\frac{p}{\sqrt S}-\sqrt S\right)c_p ,$$

where the recursion gave $c_{p-1}=\sqrt{p/S}\,c_p$. The rate acquires the factor

$$\left[1+\eta\,\frac{p-S}{\sqrt S}\right]^2 .$$

The coupling itself can create one phonon, and this saves one small factor $\sqrt S$. For $p=6$ the multiplier of $\eta$ is $5.95/0.2236=26.6$. A variation of one percent, $\eta=\pm0.01$, changes the rate by a factor 1.60 or 0.54. For relaxation between crystal-field eigenstates of a 4f ion the coupling arises from the vibration itself, so the linear term dominates and a constant $V$ is only a stand-in. With the linear term alone the rate is proportional to $P_p(p-S)^2/S$, and $W_5/W_6$ is $120\times(4.95/5.95)^2=83$ instead of 120.

**Q.** And if the frequency changes between the two states?

**A.** Let it be $\omega_i$ before and $\omega_f$ after the transition, with $S$ and $p$ counted in final phonons. In units with $\hbar$ and the mass equal to one, let $X$ and $P$ be position and momentum. The final minimum is at $-d$, with $d=\sqrt{2S/\omega_f}$. Then

$$X=-d+\frac{b+b^\dagger}{\sqrt{2\omega_f}},\qquad iP=\sqrt{\frac{\omega_f}2}\,(b-b^\dagger).$$

Insert these in $a=\sqrt{\omega_i/2}\,(X+iP/\omega_i)$ and divide by the coefficient of $b$, which is $(\omega_i+\omega_f)/(2\sqrt{\omega_i\omega_f})$. The condition $a|0\rangle=0$ becomes

$$(b+t\,b^\dagger-h)|0\rangle=0,\qquad t=\frac{\omega_i-\omega_f}{\omega_i+\omega_f},\qquad h=\frac{2\omega_i\sqrt S}{\omega_i+\omega_f}=(1+t)\sqrt S .$$

Project on $\langle\tilde n|$ and write $c_n=c_0F_n/\sqrt{n!}$:

$$F_{n+1}=hF_n-n\,t\,F_{n-1},\qquad F_0=1,\quad F_1=h .$$

To first order in $t$ each step adds a term with weight $n$, and $1+2+\dots+(p-1)=p(p-1)/2$, so

$$F_p\simeq h^p\left[1-\frac{t\,p(p-1)}{2h^2}\right].$$

With $h^2\simeq S$, the rate changes by about $[1-tp(p-1)/(2S)]^2$. A frequency change creates phonons in pairs, and each pair replaces a factor $S$ by a factor of order $t$. Small $S$ is therefore not a sufficient condition: the law also needs $|t|p^2\ll2S$.

**Q.** How severe is that for six phonons?

**A.** If the initial frequency is 0.1 percent below the final one, $t=-0.0005$, the bracket is $1+15\times0.0005/0.05=1.15$, and its square is 1.32. Diagonalization gives 1.33. For 0.1 percent above it gives 0.73.

At one percent the first order no longer suffices. Running the recursion to $n=6$ gives

$$F_6=h^6-15\,t\,h^4+45\,t^2h^2-15\,t^3 .$$

With $h^2\simeq S$ and $t/S=-0.1$ this is $S^3(1+1.5+0.45+0.015)$, and with $t/S=+0.1$ it is $S^3(1-1.5+0.45-0.015)$, where the terms nearly cancel. The computed factors on the rate are 8.5 and 0.003.

**Q.** Real bonds are not harmonic either.

**A.** Anharmonicity gives the largest increase of the rate among the cases I tried. Give both surfaces the same anharmonic shape. In units of $\hbar\omega$, with $y$ measured from the respective minimum, the potential is $\frac12y^2-\frac\alpha2y^3+\frac7{24}\alpha^2y^4$. Successive level spacings then shrink by $2\chi$, with $\chi=\alpha^2/2$ to leading order. To first order in $\alpha$ the cubic term alone counts. It equals $-v(a+a^\dagger)^3$ with $v=\alpha/(4\sqrt2)$.

Perturbation theory turns each number state $|n\rangle$ into $(1+K)|n\rangle$. A part of the perturbation that raises the phonon number by $m$ is divided by $-m$, so

$$K=v\left[\tfrac13a^{\dagger3}+3a^{\dagger2}a+3a^\dagger\right]-\text{h.c.}$$

Let $D$ be the displacement with $|\tilde p\rangle=D|p\rangle$, and put $g=\sqrt S$. Then $D^\dagger a^\dagger D=a^\dagger-g$, and the state $|g\rangle=D^\dagger|0\rangle$ obeys $a|g\rangle=g|g\rangle$. Since $K^\dagger=-K$, the first-order change of the overlap is $\langle p|(D^\dagger K-KD^\dagger)|0\rangle$. The two terms are

$$D^\dagger K|0\rangle=v\left[\tfrac13(a^\dagger-g)^3+3(a^\dagger-g)\right]|g\rangle,$$

$$KD^\dagger|0\rangle=v\left[\tfrac13a^{\dagger3}+3ga^{\dagger2}+3a^\dagger-\tfrac13g^3-3g^2a^\dagger-3g\right]|g\rangle .$$

In the difference the cubic terms and the constants cancel, and $v(-4ga^{\dagger2}+4g^2a^\dagger)|g\rangle$ remains. Now $\langle p|a^{\dagger2}|g\rangle=c_p\,p(p-1)/g^2$ and $\langle p|a^\dagger|g\rangle=c_p\,p/g$. With $4v=\alpha/\sqrt2=\sqrt\chi$, the relative change of the amplitude is

$$-\sqrt{\frac{\chi}{S}}\;p\,(p-1-S).$$

**Q.** Put in a small $\chi$.

**A.** For $\chi=0.001$ and $p=6$ it is $-0.141\times6\times4.95=-4.2$. A correction larger than the term it corrects shows that first order has failed. The diagonalization, which keeps the quartic term, gives a rate factor of 0.008 for this direction of the shift and about 200 for the opposite one. The rate is enhanced when the motion begins on the steep side of the final well. The small factor comes from a near cancellation and depends on the shape of the well: a full Morse potential with the same $\chi$ gives 0.002 and about 210. The harmonic law at six phonons thus requires $\sqrt{\chi/S}\,p^2\ll1$, which $\chi=0.001$ violates.

These figures put all the displacement into one anharmonic coordinate. If it is shared equally among $N$ modes, each with $S/N$ and $\chi=0.001$ and with no anharmonic coupling between them, the steep-side factor falls to 81, 30, 11 and 5 for $N=2$, 5, 20 and 100, and the soft-side factor becomes 0.008, 0.04, 0.5 and 1.4. The effect shrinks, but it is still present at a hundred modes.

**Q.** What of the phonon band, for a site with one definite gap?

**A.** With the flat band of half-width 0.01 eV, the six-phonon peak covers gaps from 0.72 to 0.84 eV. The sum of six independent draws from a flat band has a central density of $11/20$ divided by the full band width, so at the centre of the peak the rate is $0.55\times0.13/0.02=3.6$ times the window average. The numerical line shape gives 3.4, because its 21 bins of 1 meV make the band slightly too wide. The five-phonon peak ends at 0.70 eV, so between 0.70 and 0.72 eV this model has no decay at all.

Phonons of lower energy fill such holes. An additional band of the same width around 0.05 eV, also with $S=0.05$, multiplies the window average at $p=6$ by about 2. The source is the combination of five high phonons with one or two low ones. Five high phonons have a weight 120 times that of six, which offsets the cost of the low ones. In units of $P_6$, six high phonons contribute 0.95, five high and one low 0.85, five high and two low 0.14, and six high and one low 0.04. The low phonons are also more populated, so with this band the thermal factors at 300 and 400 K rise from 1.04 and 1.15 to 1.12 and 1.30.

**Q.** Then what may an engineer conclude about a real ion in silica?

**A.** The phonon energy is near the top of the silica vibrations, and a gap of 0.78 eV is close to that of the lowest excited level of erbium, roughly 0.8 eV. The values of $S$ and $V$ are plausible orders of magnitude and not measurements, and the rate scales as $V^2$. That erbium level emits light at a rate of very roughly 100 s⁻¹. The model's 1.5 s⁻¹ would make six-phonon loss a minor channel. The margin is less than a factor of 100, however. Real ions break the assumptions of constant coupling, equal frequencies and harmonic modes, and the assumed changes above moved the rate by factors from about 0.002 to about 210. The absolute rate is therefore uncertain by orders of magnitude.

The trend is safer than the value, within limits. If $V$, $S$ and $\hbar\omega$ stay the same from one transition to the next, and the corrections stay small, each further phonon costs a factor of about $p/S$. The larger corrections tried above are not small in this sense. The ratio $W_5/W_6$, 120 in the harmonic model, becomes 63 or about 1000 for a frequency change of one percent, and 26 or 4 for $\chi=0.001$ in one mode. Where the terms interfere destructively, the ratios vary irregularly with $p$ and no smooth gap law remains. A host with a lower phonon energy needs more phonons for the same gap and, at equal $S$ and $V$ in the weak-coupling regime, gives a slower decay.

## Numbers as computed

```
Phonon energy: 0.130 eV
Huang-Rhys factor S: 0.050 (no unit)
Relaxation energy S*phonon: 0.00650 eV
Electronic coupling V: 0.0010 eV
Rate prefactor 2 pi V^2/(hbar phonon): 7.3430e+10 1/s
p | gap (eV) | Poisson weight | rates (1/s): Poisson, Stirling, straight line
3 | 0.39 | 1.9817e-05 | 1.4552e+06, 1.4960e+06, 3.4103e+06
4 | 0.52 | 2.4772e-07 | 1.8190e+04, 1.8572e+04, 2.6147e+04
5 | 0.65 | 2.4772e-09 | 1.8190e+02, 1.8495e+02, 2.0047e+02
6 | 0.78 | 2.0643e-11 | 1.5158e+00, 1.5370e+00, 1.5370e+00
7 | 0.91 | 1.4745e-13 | 1.0827e-02, 1.0957e-02, 1.1784e-02
Stirling excess at p=6: 1.397 percent
Straight line / Poisson rate at p=3: 2.344 (ratio)
ln(p/S)-1 at p=6: 3.7875 per phonon
Local slope magnitude at p=6: 4.8708 per phonon
Slope from differences: 4.8646 per phonon
Gap-law coefficient beta: 37.468 1/eV
Curvature, formula: -0.1528 per phonon^2
Curvature, differences: -0.1542 per phonon^2
Rate ratio W5/W6: 120.00 (ratio)
Rate ratio W6/W7: 140.00 (ratio)
Drop per phonon if ln(p/S)-1 were the slope: 44.15 (ratio)
Strong coupling S=20, weight p=7 / p=6: 2.857 (ratio)
Schroedinger decay / golden rule: 0.9926 (ratio)
Neglected effects at p=6, factors on the Poisson rate:
300 K: occupation 0.00659, factor 1.0395 (no unit)
400 K: occupation 0.02356, factor 1.1473 (no unit)
Coupling variation eta=+0.01, -0.01: 1.6030, 0.5386 (factors)
Initial frequency -0.1 percent from final: 1.3255 (factor)
Initial frequency +0.1 percent from final: 0.7349 (factor)
Initial frequency -1.0 percent from final: 8.4870 (factor)
Initial frequency +1.0 percent from final: 0.0033 (factor)
Anharmonicity 0.001 phonon energies, shift signs +,-: 0.0076, 201.6188 (factors)
Phonon band half-width: 0.010 eV
Band-centre rate / window average: 3.408 (ratio)
Added band at 0.050 eV, S=0.05: 2.097 (factor on window average)
```
